# Thermal enhancement of field-emission conductance in a metal–semiconductor contact

A metal on a heavily doped n-type semiconductor leaves a depletion barrier so thin that electrons tunnel through it near the Fermi level. This is field emission. Warming the contact raises its conductance, because electrons slightly above the Fermi level meet a thinner barrier. The problem is to find by how much, and when the answer can be trusted.

The algebra uses atomic units, \(\hbar=e=m_e=1\), so that a voltage and the energy it gives an electron are the same number. Energies are measured from the conduction-band edge in the neutral bulk, where the Fermi level is \(\mu=\zeta>0\). The semiconductor has one isotropic parabolic valley of mass \(m\), in the bulk and in the barrier. Tunnelling is coherent and conserves transverse momentum, and the metal has a state available for every electron that arrives.

## (a) From the current to the zero-bias conductance

**Problem.** Let \(T(E,V)\) be the transmission at normal energy \(E\) and forward bias \(V\). Find the current density, and from it the conductance per area at zero bias. Does the change of the barrier with bias matter?

**Solution.** With two spins, the density of states in wave-vector space is \(2/(2\pi)^3\). The net particle current towards the metal is

\[
J=2\int_{k_x>0}\frac{d^3k}{(2\pi)^3}\,v_x\,T\,(f_s-f_m),
\]

where \(f_s\) and \(f_m\) are the Fermi functions of the semiconductor and the metal. One \(T\) serves both directions, since transmission at given energy and transverse momentum is reciprocal.

The normal velocity gives \(v_x\,dk_x=dE\). The transverse energy \(E_t=k_t^2/2m\) gives \(d^2k_t=2\pi k_t\,dk_t=2\pi m\,dE_t\). The prefactor is therefore \(2\cdot2\pi m/(8\pi^3)=m/(2\pi^2)\). The transverse integral is elementary:

\[
\int_0^\infty\frac{dE_t}{1+e^{(E+E_t-\mu)/kT}}=kT\ln\!\left[1+e^{(\mu-E)/kT}\right].
\]

Forward bias puts the metal's Fermi level at \(\mu-V\) on the semiconductor's scale, so

\[
J=\frac{m}{2\pi^2}\int_0^\infty dE\;T(E,V)\,S(E,V),
\]
\[
S=kT\ln\!\left[1+e^{(\mu-E)/kT}\right]-kT\ln\!\left[1+e^{(\mu-V-E)/kT}\right].
\]

Differentiation gives two terms, \((\partial T/\partial V)S\) and \(T\,\partial S/\partial V\). At \(V=0\) the supply difference \(S\) vanishes, and the first term with it. The barrier does change with bias, but this affects the current only from order \(V^2\). In the second term,

\[
\left.\frac{\partial S}{\partial V}\right|_0=\frac{e^{(\mu-E)/kT}}{1+e^{(\mu-E)/kT}}=f(E),
\]

and hence

\[
G=\frac{m}{2\pi^2}\int_0^\infty T(E)\,f(E)\,dE .
\]

## (b) A linear exponent

**Problem.** Write \(T=e^{-b(E)}\) and linearize \(b\) about the Fermi level. Find \(G\) at temperature \(T\) relative to its value at absolute zero, with the barrier and the band filling held fixed.

**Solution.** Let \(\varepsilon=E-\mu\) and

\[
b\simeq b_0-c\,\varepsilon,\qquad c=-\left.\frac{db}{dE}\right|_{\mu}>0 .
\]

The slope \(c\) is positive because a higher electron sees less barrier. The transmission becomes \(e^{-b_0}e^{c\varepsilon}\). If \(c\zeta\gg1\), the lower limit \(\varepsilon=-\zeta\) may be moved to \(-\infty\); at absolute zero this adds a fraction \(e^{-c\zeta}\) of the extended integral. Then

\[
G=\frac{m e^{-b_0}}{2\pi^2}\int_{-\infty}^{\infty}\frac{e^{c\varepsilon}}{1+e^{\varepsilon/kT}}\,d\varepsilon .
\]

Put \(\varepsilon=kT\,y\) and \(a=c\,kT\). The integral is \(kT\,I(a)\), with

\[
I(a)=\int_{-\infty}^{\infty}\frac{e^{ay}}{1+e^y}\,dy .
\]

At large negative \(y\) the integrand behaves as \(e^{ay}\), which needs \(a>0\). At large positive \(y\) it behaves as \(e^{-(1-a)y}\), which needs \(a<1\).

Integrate \(e^{az}/(1+e^z)\) anticlockwise around the rectangle with corners \(\pm R\) and \(\pm R+2\pi i\). Under the same two conditions the vertical sides vanish as \(R\to\infty\). On the upper side the denominator is unchanged, the numerator gains \(e^{2\pi ia}\), and the direction is reversed. The contour integral is thus \((1-e^{2\pi ia})I\).

The one enclosed pole is at \(z=i\pi\). There the derivative of \(1+e^z\) is \(-1\), so the residue is \(-e^{i\pi a}\), and

\[
(1-e^{2\pi ia})\,I=-2\pi i\,e^{i\pi a}.
\]

Since \(1-e^{2\pi ia}=-2i\,e^{i\pi a}\sin\pi a\), this gives \(I=\pi/\sin\pi a\). Therefore

\[
G(T)=\frac{m e^{-b_0}}{2\pi^2}\,\frac{\pi kT}{\sin(\pi c\,kT)} .
\]

At absolute zero \(f\) is a step, and the integral is \(\int_{-\infty}^0e^{c\varepsilon}d\varepsilon=1/c\). Division gives the enhancement

\[
\boxed{\frac{G(T)}{G(0)}=\frac{x}{\sin x},\qquad x=\pi c\,kT,\qquad 0<c\,kT<1 .}
\]

## (c) Which electrons carry the current?

**Problem.** Locate the contributing energies, examine small \(x\) and \(x\to\pi\), and rewrite the enhancement as an average over total energy.

**Solution.** The integrand \(e^{c\varepsilon}f\) is stationary where \(c+f'/f=0\). Because \(f'/f=-(1-f)/kT\), this means \(1-f=c\,kT\), or

\[
\varepsilon_*=kT\ln\frac{c\,kT}{1-c\,kT}.
\]

Far below the Fermi level the integrand decays over an energy \(1/c\), set by the barrier. Far above it the decay energy is \(kT/(1-c\,kT)\), set by the competition between the Fermi tail and the rising transmission.

For small \(x\), \(\sin x\simeq x-x^3/6\), so the enhancement starts as \(1+x^2/6\), quadratic in temperature. As \(x\to\pi\), \(\sin x\simeq\pi-x\), and the enhancement approaches \(1/(1-c\,kT)\). It diverges because the upper tail no longer decays: the linear exponent lets the transmission grow without limit. In a real barrier \(T(E)\le1\), so \(G\le(m/2\pi^2)\int_0^\infty f\,dE\), which is finite. The divergence marks the failure of the linearization.

Integration by parts gives a second form. The boundary terms vanish for \(0<c\,kT<1\), and

\[
\int e^{c\varepsilon}f\,d\varepsilon=\frac1c\int e^{c\varepsilon}(-f')\,d\varepsilon
\quad\Rightarrow\quad
\int e^{c\varepsilon}(-f')\,d\varepsilon=\frac{x}{\sin x}.
\]

Here \(\varepsilon\) can be read as total energy. Suppose the exponent is \(b_0-c\varepsilon+\alpha k_t^2\), with \(c\) now the slope in total energy at fixed transverse momentum. Each transverse state has conductance \(1/\pi\) (the quantum \(2e^2/h\)) times its thermally averaged transmission. The transverse sum is \(\int d^2k_t\,e^{-\alpha k_t^2}/(2\pi)^2=1/(4\pi\alpha)\), so

\[
G=\frac{e^{-b_0}}{4\pi^2\alpha}\,\frac{x}{\sin x}.
\]

For a parabolic band the exponent depends on \(E-k_t^2/2m\), so \(\alpha=c/2m\) and the result of (b) returns. The enhancement itself does not need that relation, provided \(c\) and \(\alpha\) are constant over the contributing states.

## (d) The slope for a depletion barrier

**Problem.** The donors have uniform density \(N\) and are fully depleted over a width \(W\). The barrier at the metal is \(\phi\) above the Fermi level. Find \(b\), \(c\) and the curvature of \(b\).

**Solution.** Let \(\epsilon=\kappa/4\pi\), with \(\kappa\) the relative permittivity, and let \(s\) be the distance from the depletion edge towards the metal. For the electron's potential energy, Poisson's equation reads \(U''=N/\epsilon\). With \(U=U'=0\) at the edge,

\[
U=As^2,\quad A=\frac{N}{2\epsilon},\quad U_0=\phi+\zeta=AW^2,\quad W=\sqrt{\frac{2\epsilon U_0}{N}} .
\]

The WKB exponent is \(b=2\int\sqrt{2m(As^2-E)}\,ds\), from the turning point \(\sqrt{E/A}\) to \(W\). Substitute \(s=\sqrt{E/A}\cosh t\). The root becomes \(\sqrt{2mE}\sinh t\), and \(ds=\sqrt{E/A}\sinh t\,dt\). With \(\int_0^{t_0}\sinh^2t\,dt=\tfrac12(\sinh t_0\cosh t_0-t_0)\),

\[
b=\sqrt{\frac{2m}{A}}\;E\,(\sinh t_0\cosh t_0-t_0),\qquad \cosh t_0=\sqrt{\frac{U_0}{E}} .
\]

Define \(E_{00}=\tfrac12\sqrt{N/(m\epsilon)}\). Then \(\sqrt{2m/A}=2\sqrt{m\epsilon/N}=1/E_{00}\). Since \(\sinh t_0=\sqrt{(U_0-E)/E}\),

\[
b(E)=\frac{1}{E_{00}}\left[\sqrt{U_0(U_0-E)}-E\,\operatorname{arccosh}\sqrt{\frac{U_0}{E}}\right].
\]

For the slope, differentiate the original integral at fixed \(U_0\). The moving turning point contributes nothing, because the integrand vanishes there:

\[
-\frac{db}{dE}=\sqrt{2m}\int\frac{ds}{\sqrt{As^2-E}}=\sqrt{\frac{2m}{A}}\,t_0,
\qquad
c=\frac{1}{E_{00}}\operatorname{arccosh}\sqrt{\frac{U_0}{\zeta}} .
\]

One more derivative gives the quadratic coefficient in \(b=b_0-c\varepsilon+g\varepsilon^2\). With \(y=\sqrt{U_0/E}\), \(dy/dE=-y/2E\) and \(dt_0/dy=1/\sqrt{y^2-1}\). At the Fermi level, where \(U_0-E=\phi\),

\[
g=\frac12\,\frac{d^2b}{dE^2}=\frac{\sqrt{U_0}}{4E_{00}\,\zeta\sqrt{\phi}} .
\]

It is positive: the transmission grows more slowly above the Fermi level, and falls faster below it, than the linear law says.

## (e) A contact at 300 K

**Problem.** Take \(N=10^{19}\) cm\(^{-3}\), \(m=0.07\), \(\kappa=13\) and \(\phi=0.8\) eV. These are round, rough parameters in the regime of a metal on heavily doped n-type gallium arsenide, whose light valley gives a large Fermi energy. Evaluate the enhancement and the contact resistivity.

**Solution.** The Fermi energy of the filled valley is \(\zeta=(3\pi^2N)^{2/3}/2m=0.2418\) eV, so \(U_0=1.0418\) eV. The depletion width is 122 Å, and \(E_{00}=0.06155\) eV. Then

\[
t_0=\operatorname{arccosh}\sqrt{1.0418/0.2418}=1.360,\qquad c=\frac{1.360}{0.06155}=22.1\ \text{eV}^{-1},
\]
\[
b_0=\frac{\sqrt{1.0418\times0.8}-0.2418\times1.360}{0.06155}=9.49 .
\]

The WKB transmission at the Fermi level is \(7.5\times10^{-5}\). With \(kT=0.02585\) eV, \(c\,kT=0.571\) and \(x=1.794\), so

\[
\frac{x}{\sin x}=\frac{1.794}{0.9752}=1.84 .
\]

The two-term series would give 1.54, so room temperature is outside the quadratic regime. The integrand peaks only \(0.02585\ln(0.571/0.429)=0.007\) eV above the Fermi level. Its decay energies are 0.045 eV below and 0.060 eV above. The band bottom is remote enough: \(e^{-c\zeta}=0.005\).

In ordinary units the cold conductance per area is \(e^2me^{-b_0}/(2\pi^2\hbar^3c)\), with \(m\) in kilograms and \(c\) per joule. Its inverse is \(2.6\times10^{-4}\) Ω cm². Division by 1.84 gives \(1.4\times10^{-4}\) Ω cm² at 300 K.

## (f) How far does the straight line reach?

**Problem.** Find the first correction due to \(g\), and compare the linear law with the complete WKB integral.

**Solution.** Let \(F(c)=\int e^{c\varepsilon}f\,d\varepsilon=\pi kT/\sin x\). To first order \(e^{-g\varepsilon^2}\simeq1-g\varepsilon^2\), and each factor \(\varepsilon\) is produced by a derivative with respect to \(c\). The integral becomes \(F-gF''\). Since \((\csc x)'=-\csc x\cot x\) and \((\csc x)''=\csc x(\csc^2x+\cot^2x)\),

\[
\frac{F''}{F}=(\pi kT)^2(\csc^2x+\cot^2x).
\]

At absolute zero \(F=1/c\) and \(F''/F=2/c^2\). The ratio, to first order in \(g\), is

\[
\frac{G(T)}{G(0)}\simeq\frac{x}{\sin x}\left\{1-g\left[(\pi kT)^2(\csc^2x+\cot^2x)-\frac{2}{c^2}\right]\right\}.
\]

For small \(x\), \(\csc^2x+\cot^2x\simeq2/x^2-1/3\). The leading part cancels \(2/c^2\), and the correction is \(+g(\pi kT)^2/3\). Curvature thus raises the enhancement slightly at low temperature: it lowers the cold conductance by a larger fraction than the warm one. The square bracket is the mean of \(\varepsilon^2\), weighted by the integrand \(e^{c\varepsilon}f\), minus its value at absolute zero. At larger \(x\) the upper tail lengthens, this mean rises above its cold value, and the sign reverses.

Here \(g=19.2\) eV\(^{-2}\). The next table sets the linear law beside the integral of (a) with the full \(b(E)\), including the band bottom and the barrier top. The barrier and \(\zeta\) are held fixed.

| \(T\) (K) | \(x\) | \(x/\sin x\) | full WKB |
|---|---|---|---|
| 77 | 0.461 | 1.036 | 1.039 |
| 200 | 1.196 | 1.285 | 1.294 |
| 300 | 1.794 | 1.840 | 1.781 |
| 400 | 2.392 | 3.512 | 2.756 |

The change of sign is visible between 200 and 300 K. At 300 K the first-order correction is −6.1%, while the full result lies 3.2% below the linear one, so higher orders are not negligible.

The first-order formula can be tested where it should hold. Multiply the exponent by 50 and divide \(kT\) by 50, which keeps \(x\) fixed. Then \(c\) and \(g\) grow fiftyfold and the predicted relative correction falls fiftyfold, to \(-1.219\times10^{-3}\). The full integral gives \(-1.197\times10^{-3}\).

At 400 K, \(c\,kT\) is still below one, yet the linear law exceeds the full result by 27%. Inserting the numbers in the first-order correction gives about −67%, too large for an expansion. The condition \(c\,kT<1\), met here below 525 K, secures convergence; accuracy also requires the curvature term to be small.

The absolute resistivity is affected separately. At 300 K the full integral gives \(1.57\times10^{-4}\) Ω cm², 12% above the linear value. Most of this is already present in the cold conductance, which curvature lowers by about \(2g/c^2=8\%\).

## (g) What does the barrier model leave out?

**Problem.** Estimate the main omissions for the same contact, and set the result beside a real one.

**Solution.** Consider first the WKB step. The wave equation was solved for normal incidence on the same parabolic barrier, with a metal band 5 eV deep below the Fermi level and metal mass 1. The transmission at the Fermi level is 1.93 times the WKB value, so the absolute resistivity is uncertain by about that factor. The enhancement changes much less, from 1.78 to 1.82: a constant factor would cancel in the ratio, so only the factor's variation with energy has an effect. Both numbers depend on the assumed metal: for band depths from 2 to 10 eV the factor runs from 1.5 to 2.1 and the enhancement from 1.86 to 1.79.

The image force lowers \(b_0\) to 9.10, which raises the transmission by \(e^{0.40}\simeq1.5\). The slope stays at 22.1 eV\(^{-1}\), and \(x/\sin x\) moves only to 1.85.

The barrier reaches deep into the gap, where a single parabolic band is doubtful. A two-band dispersion replaces \(2mq\), with \(q=U-E\), by \(2mq(1-q/E_g)\). With a gap \(E_g=1.4\) eV, and the Fermi energy recalculated as 0.210 eV, this gives \(b_0=8.02\) and \(c=16.9\) eV\(^{-1}\). By (c), the slope at fixed transverse momentum is the one required; the value used is that at zero transverse momentum. The enhancement falls to 1.40. With the image force included as well, \(b_0=7.84\) and the enhancement is 1.42, which is 23% below the one-band value. The transmission rises by \(e^{1.65}\simeq5\).

Three other effects are smaller. At fixed electron density, warming to 300 K lowers the Fermi energy to 0.2395 eV. With \(\phi\) fixed, this changes the exponential factor in \(G\) by −2%. A higher valley 0.3 eV above the band edge, with density-of-states mass 0.55, would hold electrons equal to about 3% of the doping if the Fermi level stayed at its two-band value. Emission over the barrier supplies about \(2\times10^{-10}\) of the full WKB conductance.

The assumption of full depletion matters much more. The screening length is 34 Å, so the depletion edge is not sharp on the scale of the 122 Å barrier: electrons remain wherever \(U<\zeta\). In the Thomas–Fermi approximation at absolute zero, their density there is \(N(1-U/\zeta)^{3/2}\). Multiplying Poisson's equation by \(U'\) and integrating from the bulk gives, for \(U\ge\zeta\),

\[
U'^2=\frac{2N}{\epsilon}\left(U-\tfrac25\zeta\right),
\]

where full depletion gives \(U'^2=2NU/\epsilon\). At the Fermi level the formulas of (d) for \(b_0\) and \(c\) therefore hold with \(\zeta\) replaced by \(\tfrac35\zeta\) and \(U_0\) by \(\phi+\tfrac35\zeta\), while \(E_{00}\) is unchanged. For the one-band contact this gives \(b_0=10.4\) and \(c=25.8\) eV\(^{-1}\). The transmission falls by a factor of about 2.4, and \(x/\sin x\) rises from 1.84 to 2.4. The full WKB integral rises less, from 1.78 to about 2.2, with this cold profile held fixed. If the electrons' screening is also taken at 300 K, the barrier thickens slightly and the ratio is about 2.05.

The mean donor spacing is 46 Å. The depletion layer is fewer than three spacings thick, and the part of it forbidden to an electron at the Fermi level is shorter still: \(W(1-\sqrt{\zeta/U_0})=63\) Å for full depletion, and about 71 Å in the cold Thomas–Fermi profile, or roughly one and a half spacings. A uniform donor charge is therefore a coarse description. The effect of this graininess on the enhancement has not been computed here.

For real gallium arsenide, the chosen mass, permittivity, gap and barrier are typical in rough terms, while \(10^{19}\) cm\(^{-3}\) is near the upper end of ordinary n-type doping. Alloyed contacts can reach roughly \(10^{-6}\) Ω cm², some hundred times below the value found here; an abrupt, uniform barrier does not describe them. Among the effects evaluated above at fixed \(\phi\), two matter most for the temperature dependence, and they oppose each other. The two-band dispersion alone moves the 300 K enhancement from 1.84 to about 1.4, and the electrons left at the depletion edge alone move it to about 2.4. Together they give about 1.6 with the cold screening profile, and about 1.5 if the electrons' screening is also taken at 300 K.

A barrier height that changes with temperature can matter more than either. In the fully depleted one-band contact, a drop in \(\phi\) of only 0.01 eV between absolute zero and 300 K raises the full WKB ratio from 1.78 to 2.05, and a drop of 0.05 eV raises it to 3.6. The gap of gallium arsenide shrinks by about 0.1 eV over this range, and \(\phi\) may follow part of that change. The mass and the permittivity also change with temperature. For a fully depleted one-band contact with \(m=0.063\) and \(\kappa=12.9\) at 300 K, the full WKB ratio is 1.62 if these values also hold at absolute zero. It becomes about 2.4 if the cold mass is 0.067, about 1.3 if the cold permittivity is 12.4, and about 1.9 with both changes, which are roughly those of gallium arsenide. The value 1.84 therefore belongs to an idealized barrier of fixed height and fixed material constants. A measured temperature dependence can be compared with \(x/\sin x\) only if \(\phi\), the mass, the permittivity and the gap are known as functions of temperature. The numerical output below lists the values for the fully depleted barrier at fixed \(\phi\).

## Computed values

```
doping 1.0e+19 cm^-3
mass 0.07 electron masses; relative permittivity 13.0
barrier above Fermi level 0.8 eV; gap 1.4 eV
temperature 300 K; kT 0.02585 eV
Fermi energy zeta 0.2418 eV
barrier top above band edge U0 1.0418 eV
depletion width 122.3 angstrom
peak field 1.703 MV/cm
E00 0.06155 eV
exponent at Fermi level b0 9.4917
WKB transmission at Fermi level 7.548e-05
slope c 22.091 per eV
curvature g 19.171 per eV^2
c*kT 0.5711; x 1.7941 rad; sin x 0.9752
gain x/sin x 1.8398
two-term series 1+x^2/6 1.5365
first-order curvature change of gain -6.09 percent
full WKB gain 1.7812
wave-equation gain 1.8182
wave/WKB transmission at Fermi level 1.933
metal band depth 5.0 eV; metal mass 1.0
band-bottom factor exp(-c*zeta) 0.00479
temperature where c*kT=1: 525.3 K
linear resistivity at 0 K 2.584e-04 ohm cm^2
linear resistivity at 300 K 1.404e-04 ohm cm^2
full WKB resistivity at 300 K 1.568e-04 ohm cm^2
T 77 K: x 0.4605, x/sin x 1.0362, full WKB gain 1.0389
T 200 K: x 1.1961, x/sin x 1.2853, full WKB gain 1.2939
T 300 K: x 1.7941, x/sin x 1.8398, full WKB gain 1.7812
T 400 K: x 2.3922, x/sin x 3.5116, full WKB gain 2.7556
scaled test, factor 50: deviation -1.197e-03, predicted -1.219e-03
image force: b0 9.096, c 22.148 per eV, x/sin x 1.8466
two-band: b0 8.016, c 16.885 per eV, x/sin x 1.3991
both: b0 7.838, c 17.298 per eV, x/sin x 1.4245
two-band Fermi energy 0.2102 eV
Fermi energy at 300 K, fixed density 0.2395 eV
exponential factor from that shift 0.9819
upper valley: offset 0.3 eV, mass 0.55
upper-valley density/doping, Fermi level held 3.1 percent
over-barrier share of conductance 1.67e-10
screening length 34.0 angstrom
mean donor spacing 46.4 angstrom
```
